# Maxwell–Wagner Relaxation and Interfacial Charge in a Leaky Two-Layer Gate Stack, part 1

(Sections cited here and not found follow in the second part.)

## Charging of the interface

Two uniform insulating layers are stacked between two electrodes. Layer \(i\) has thickness \(d_i\), permittivity \(\varepsilon_i\) and conductivity \(\sigma_i\). If both layers obey Ohm's law and the stack is uncharged when a constant voltage \(V\) is switched on at \(t=0\), the free charge per area at the interface between the layers is

\[
Q(t)=Q_\infty\left(1-e^{-t/\tau}\right),\qquad
\tau=\frac{\varepsilon_1d_2+\varepsilon_2d_1}{\sigma_1d_2+\sigma_2d_1},\qquad
Q_\infty=V\,\frac{\varepsilon_2\sigma_1-\varepsilon_1\sigma_2}{\sigma_1d_2+\sigma_2d_1}. \tag{1}
\]

The charge vanishes at all times if and only if

\[
\frac{\sigma_1}{\varepsilon_1}=\frac{\sigma_2}{\varepsilon_2}. \tag{2}
\]

This slow charging is Maxwell–Wagner relaxation. The condition concerns ratios: two layers with very different conductivities remain neutral if their permittivities differ by the same factor, and two layers with equal conductivities charge up if their permittivities differ.

The conventions are these. Layer 1 lies on the gate side and layer 2 on the silicon side. The coordinate \(x\) runs from the gate towards the silicon, and fields and currents are positive in that direction. \(V\) is the voltage across the two layers alone, so it excludes any potential drop in the silicon. The electrodes hold this voltage and exchange charge freely with the layers. The permittivities and conductivities do not depend on field, time or frequency, and at least one conductivity is positive. All charges, currents and capacitances are per unit area.

It must first be shown that charge gathers at the interface and not inside the layers. Within one layer Gauss's law is \(\varepsilon\,\partial E/\partial x=\rho\), where \(\rho\) is the free charge density, and the current density is \(J=\sigma E\). Conservation of charge then gives

\[
\frac{\partial\rho}{\partial t}=-\frac{\partial J}{\partial x}
=-\sigma\frac{\partial E}{\partial x}
=-\frac{\sigma}{\varepsilon}\,\rho ,
\qquad
\rho(x,t)=\rho(x,0)\,e^{-\sigma t/\varepsilon}. \tag{3}
\]

The constant \(\sigma\) could be taken outside the derivative because the layer is uniform. Each point of the layer obeys its own equation, whatever the field does elsewhere. A layer that starts neutral therefore stays neutral, and with \(\rho=0\) Gauss's law makes the field uniform within it. At the interface \(\sigma\) and \(\varepsilon\) jump, the argument fails, and a sheet of charge may form.

The stack is now described by two fields, \(E_1\) and \(E_2\). They are fixed by the voltage and by Gauss's law applied to a thin box enclosing the interface:

\[
d_1E_1+d_2E_2=V,\qquad \varepsilon_2E_2-\varepsilon_1E_1=Q. \tag{4}
\]

The first equation gives \(E_2=(V-d_1E_1)/d_2\). Putting this into the second and multiplying by \(d_2\) yields

\[
\varepsilon_2V-(\varepsilon_2d_1+\varepsilon_1d_2)E_1=d_2Q .
\]

Two combinations will recur, and they are named here:

\[
M=\varepsilon_1d_2+\varepsilon_2d_1,\qquad S=\sigma_1d_2+\sigma_2d_1 .
\]

Solving for \(E_1\), and then using the voltage equation again for \(E_2\), gives

\[
E_1=\frac{\varepsilon_2V-d_2Q}{M},\qquad
E_2=\frac{MV-d_1\varepsilon_2V+d_1d_2Q}{d_2M}
=\frac{\varepsilon_1V+d_1Q}{M}. \tag{5}
\]

In the last step \(M-d_1\varepsilon_2=\varepsilon_1d_2\) was used. Positive interface charge lowers \(E_1\) and raises \(E_2\), as it should, since its own field points away from it on both sides.

The interface charge changes because the current arriving through layer 1 need not equal the current leaving through layer 2:

\[
\frac{dQ}{dt}=\sigma_1E_1-\sigma_2E_2 . \tag{6}
\]

Inserting the fields (5) and collecting the terms in \(V\) and in \(Q\),

\[
\frac{dQ}{dt}
=\frac{\sigma_1\varepsilon_2V-\sigma_1d_2Q-\sigma_2\varepsilon_1V-\sigma_2d_1Q}{M}
=\frac{\Gamma}{M}V-\frac{S}{M}Q,\qquad
\Gamma=\varepsilon_2\sigma_1-\varepsilon_1\sigma_2 . \tag{7}
\]

The factor multiplying \(-Q\) is a rate, so \(\tau=M/S\), as stated in (1). Written as

\[
\frac1\tau=\frac{\varepsilon_1d_2}{M}\,\frac{\sigma_1}{\varepsilon_1}
+\frac{\varepsilon_2d_1}{M}\,\frac{\sigma_2}{\varepsilon_2}, \tag{8}
\]

it is an average of the relaxation rates of the two separate materials, with positive weights that add to one. The time \(\tau\) consequently lies between \(\tau_1=\varepsilon_1/\sigma_1\) and \(\tau_2=\varepsilon_2/\sigma_2\).

Equation (7) holds for any voltage \(V(t)\). Multiplying it by \(e^{t/\tau}\) turns the terms in \(Q\) into the derivative of \(Qe^{t/\tau}\), and integration from zero to \(t\) gives

\[
Q(t)=Q(0)e^{-t/\tau}+\frac{\Gamma}{M}\int_0^t e^{-(t-s)/\tau}\,V(s)\,ds . \tag{9}
\]

For a constant voltage the integral is \(V\tau(1-e^{-t/\tau})\), and \(\tau/M=1/S\). With \(Q(0)=0\) this is the result (1), with \(Q_\infty=\Gamma V/S\).

The matching condition follows in both directions. Since

\[
\Gamma=\varepsilon_1\varepsilon_2\left(\frac{\sigma_1}{\varepsilon_1}-\frac{\sigma_2}{\varepsilon_2}\right),
\]

matched ratios mean \(\Gamma=0\), and (9) then gives \(Q=0\) at all times for an initially uncharged interface. Conversely, suppose that \(Q\) remains zero throughout. Then both \(Q\) and \(dQ/dt\) vanish in (7), which leaves \(\Gamma V(t)=0\) at every time. If the voltage is not zero throughout, \(\Gamma\) must vanish. The words "at all times" matter, because under a voltage that changes sign \(Q\) can pass through zero in a mismatched stack. The word "uncharged" matters too: matching stops the voltage from creating charge, but charge already present still needs the time \(\tau\) to leave.

The mechanism is visible at the first instant. Before any charge has moved through the layers, \(Q=0\) and the displacement \(D=\varepsilon_1E_1=\varepsilon_2E_2\) is common to both. The two currents are then \(D\sigma_1/\varepsilon_1\) and \(D\sigma_2/\varepsilon_2\). They are equal only when the ratios match. Otherwise the layer with the larger ratio delivers or removes charge faster than the other, and the interface charges until the changed fields have made the currents equal.

The stack therefore passes from a capacitive voltage divider to a resistive one. At the start (5) with \(Q=0\) gives

\[
E_1(0^+)=\frac{\varepsilon_2V}{M},\qquad E_2(0^+)=\frac{\varepsilon_1V}{M}. \tag{10}
\]

At the end, inserting \(Q_\infty=\Gamma V/S\) into (5) gives

\[
E_1(\infty)=\frac{V}{MS}\left[\varepsilon_2(\sigma_1d_2+\sigma_2d_1)-d_2(\varepsilon_2\sigma_1-\varepsilon_1\sigma_2)\right]
=\frac{V\sigma_2(\varepsilon_2d_1+\varepsilon_1d_2)}{MS}=\frac{\sigma_2V}{S}, \tag{11}
\]

and the voltage equation gives \(E_2(\infty)=(V-d_1\sigma_2V/S)/d_2=\sigma_1V/S\). The permittivities have dropped out of the final fields. The same current \(J_\infty=\sigma_1\sigma_2V/S\) flows through both layers, and when both conduct, the final charge can be written as

\[
Q_\infty=\varepsilon_2E_2(\infty)-\varepsilon_1E_1(\infty)=J_\infty(\tau_2-\tau_1). \tag{12}
\]

For positive \(V\) the interface becomes positive if layer 1 has the shorter relaxation time. If layer 2 does not conduct at all, \(J_\infty=0\) while \(\tau_2\) is infinite, and (12) cannot be used. Equation (1) still can: it gives \(Q_\infty=\varepsilon_2V/d_2\), which is the charge that places the whole voltage on the insulating layer. If neither layer conducts, the charge simply keeps its initial value.

Equation (12) is a special case of a local statement. In a steady state \(J\) does not depend on \(x\), and \(\varepsilon E=J\varepsilon/\sigma\), so

\[
\rho=\frac{d}{dx}(\varepsilon E)=J\,\frac{d}{dx}\!\left(\frac{\varepsilon}{\sigma}\right). \tag{13}
\]

A graded transition between the layers spreads the charge over the region in which \(\varepsilon/\sigma\) varies. Integrated across the transition at given \(J\), the total depends on the values at its two ends alone.

A numerical example shows the sizes. Let layer 1 be 10 nm of HfO2 with relative permittivity 20 and conductivity \(10^{-14}\) S/cm, and let layer 2 be 5 nm of SiO2 with relative permittivity 3.9 and conductivity \(10^{-16}\) S/cm. The thicknesses and permittivities are rough values for a thick gate insulator. The conductivities are chosen for illustration, and the SiO2 value stands for a defective, leaky oxide: it gives a current some 2000 times the tunnelling current estimated below for the same field. The voltage is 2 V and the temperature 300 K. Then

\[
\frac{M}{\varepsilon_0}=20\times5+3.9\times10=139\ \text{nm},\qquad
\frac{S}{10^{-14}\ \text{S/cm}}=5+0.01\times10=5.1\ \text{nm}.
\]

The separate relaxation times are \(\tau_1=177\) s and \(\tau_2=3453\) s. The weights in (8) are \(100/139=0.719\) and \(39/139=0.281\), so

\[
\frac1\tau=\frac{0.719}{177\ \text{s}}+\frac{0.281}{3453\ \text{s}},\qquad \tau=241\ \text{s}.
\]

The initial fields from (10) are \(3.9\times2/139\) V/nm \(=0.561\) MV/cm in HfO2 and \(20\times2/139\) V/nm \(=2.88\) MV/cm in SiO2. They drive currents of \(5.61\times10^{-9}\) and \(2.88\times10^{-10}\) A/cm², so the interface gains positive charge at \(5.32\times10^{-9}\) A/cm². By (1) the final charge is this initial rate multiplied by \(\tau\):

\[
Q_\infty=5.32\times10^{-9}\ \text{A/cm}^2\times241\ \text{s}=1.28\ \mu\text{C/cm}^2 ,
\]

or \(8.0\times10^{12}\) elementary charges per cm². After one relaxation time \(0.81\ \mu\text{C/cm}^2\) is present. The final fields are 0.039 MV/cm in HfO2 and 3.92 MV/cm in SiO2. The SiO2 held 1.44 V at first and holds 1.96 V at the end: the better insulator takes over nearly the whole voltage.

To match the ratios, with everything else fixed, the SiO2 conductivity would have to be \(10^{-14}\times3.9/20=1.95\times10^{-15}\) S/cm. If it is 10% above that value, then \(\Gamma=-0.1\,\varepsilon_2\sigma_1\) and \(S=\sigma_1(d_2+1.1\,d_1\varepsilon_2/\varepsilon_1)\), so that

\[
Q_\infty=-\frac{0.1\,\varepsilon_2V}{d_2+1.1\,d_1\varepsilon_2/\varepsilon_1}
=-\frac{0.1\times3.9\,\varepsilon_0\times2\ \text{V}}{(5+2.145)\ \text{nm}}
=-0.097\ \mu\text{C/cm}^2 . \tag{14}
\]

The sign has changed, because SiO2 now has the shorter relaxation time. Near matching, the charge is proportional to the mismatch.

When the voltage is removed from the fully charged example and the electrodes are connected together, \(Q\) cannot change at once, since the currents through the layers are finite. Equation (5) with \(V=0\) gives \(E_1=-d_2Q/M\) and \(E_2=d_1Q/M\), which are \(-0.52\) and \(+1.04\) MV/cm. The field in HfO2 has reversed. The charge then decays as \(e^{-t/\tau}\). This time constant belongs to electrodes held at a fixed voltage. If they are disconnected instead, no total current flows, so \(\sigma_iE_i+\varepsilon_i\,dE_i/dt=0\) in each layer, and each field decays with its own time \(\tau_i\).

An independent check of (1) keeps Ohm's law but uses a grid on which Gauss's law and charge conservation are solved at every node, so that charge may gather anywhere. This was done with six cells in layer 1 and five in layer 2, for the example and for eight further stacks with thicknesses of 2 to 12 nm, relative permittivities of 3 to 30 and conductivities of \(10^{-16}\) to \(10^{-13}\) S/cm. At 0.3, 1 and 3 relaxation times after a 2 V step, the interface charge agreed with (1) within \(10^{-7}\) of the initial displacement, and the charge at every other interior node stayed below the same bound.

For ohmic layers under a constant voltage, an initially uncharged interface stays neutral only if the ratios \(\sigma_i/\varepsilon_i\) match; otherwise it charges towards \(Q_\infty\) with the time constant \(\tau\). What remains is the response to alternating voltage, the signals seen at the terminals, the shift of gate voltage, the effect of a frozen polarization, and the limits of the ohmic model.

Numbers in the example were calculated in double precision.
